# Double-Step Electron Distribution in a Diffusive Wire and Its Tunnel Spectrum: verification in Python

```python
"""
Result under test: in a diffusive wire with elastic scattering only,
    f(x,E) = (1-x) f0(E-eU) + x f0(E),
and a superconducting tunnel probe at x measures
    dI/dV = (1-x) G0(V-U) + x G0(V).
x: position / wire length; f0: Fermi function at bath temperature T;
eU: chemical potential of the left reservoir (right one is zero);
eV: chemical potential of the probe; G0: equilibrium probe conductance.
Energies are in meV and voltages in mV, so e*V has the same number as V.
Lattice tests use hopping = 1; the kernel test uses hbar = mass = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded, toeplitz
from scipy.signal import find_peaks
from scipy.special import expit, expn

rng = np.random.default_rng(7)

# ---- Moments of the kernel w|G|^2, by quadrature over momentum ----
path = 8.0
kappa = 1.0 + 0.5j / path            # complex wave number of the averaged G
z_energy = kappa**2 / 2
tau = 1 / (2 * z_energy.imag)
speed = kappa.real
dos = kappa.real / (2 * np.pi**2)    # closed form, per spin and volume
w_dis = 1 / (2 * np.pi * dos * tau)


def momentum_integral(func):
    inner = quad(func, 0, 3, points=[1.0], limit=400)[0]
    return inner + quad(func, 3, np.inf, limit=400)[0]


norm_K = w_dis * momentum_integral(
    lambda q: q**2 / (2 * np.pi**2) / abs(z_energy - q**2 / 2)**2)
second_K = w_dis * momentum_integral(
    lambda q: q**4 / (2 * np.pi**2) / abs(z_energy - q**2 / 2)**4)
assert abs(norm_K - 1) < 1e-6
assert abs(second_K / (2 * path**2) - 1) < 1e-6
assert abs(second_K / (6 * tau) / (speed * path / 3) - 1) < 1e-6


# ---- Finite slab: integral equation with transparent contacts ----
def slab_occupation(length, cells_per_path=20):
    """Left-reservoir weight in a slab; lengths in mean free paths."""
    n = int(round(length * cells_per_path))
    h = length / n
    pos = (np.arange(n) + 0.5) * h
    dist = np.arange(1, n) * h
    row = np.empty(n)
    row[0] = 1 - expn(2, h / 2)
    row[1:] = 0.5 * (expn(2, dist - h / 2) - expn(2, dist + h / 2))
    return pos, np.linalg.solve(np.eye(n) - toeplitz(row),
                                0.5 * expn(2, pos))


slab_lengths = [25, 50, 100]
extrapolation, slab_dev = [], []
for length in slab_lengths:
    pos, occ = slab_occupation(length)
    a, b = len(pos) // 4, 3 * len(pos) // 4
    slope = (occ[a] - occ[b]) / (pos[b] - pos[a])
    extrapolation.append((1 / slope - length) / 2)
    slab_dev.append(np.max(np.abs(occ - (1 - pos / length))))
    assert slab_dev[-1] < 1 / length
assert np.ptp(extrapolation) < 0.005
pos_long, occ_long = pos, occ        # slab of 100 mean free paths

# ---- Disordered lattice wire: G^< = G^R Sigma^< G^A, no Born step ----
width, columns, energy, disorder, samples = 30, 36, -0.5, 2.0, 120
size = width * columns
angle = np.pi * np.arange(1, width + 1) / (width + 1)
chi = np.sqrt(2 / (width + 1)) * np.sin(
    np.outer(np.arange(1, width + 1), angle))


def lead_sigma(u):
    """Retarded self-energy of a semi-infinite chain, u = energy/2."""
    root = np.sqrt(np.abs(1 - u**2))
    return np.where(np.abs(u) < 1, u - 1j * root, u - np.sign(u) * root)


sigma = (chi * lead_sigma((energy + 2 * np.cos(angle)) / 2)) @ chi.T
gamma = -2 * sigma.imag
adj_w = np.eye(width, k=1) + np.eye(width, k=-1)
adj_c = np.eye(columns, k=1) + np.eye(columns, k=-1)
base = (energy * np.eye(size) + np.kron(np.eye(columns), adj_w)
        + np.kron(adj_c, np.eye(width))).astype(complex)
base[:width, :width] -= sigma
base[-width:, -width:] -= sigma
band = np.zeros((2 * width + 1, size), complex)
for d in range(-width, width + 1):
    line = np.diagonal(base, -d)
    if d >= 0:
        band[width + d, :size - d] = line
    else:
        band[width + d, -d:] = line
rhs = np.zeros((size, 2 * width), complex)
rhs[:width, :width] = np.eye(width)
rhs[-width:, width:] = np.eye(width)


def injected_densities(site_energies):
    """Column sums of G Gamma G^dagger for left and right reservoir."""
    matrix = band.copy()
    matrix[width] -= site_energies
    green = solve_banded((width, width), matrix, rhs)
    parts = []
    for g in (green[:, :width], green[:, width:]):
        local = np.sum((g @ gamma) * g.conj(), axis=1).real
        parts.append(local.reshape(columns, width).sum(axis=1))
    return np.array(parts)


clean = injected_densities(np.zeros(size))
clean_occ = clean[0] / clean.sum(axis=0)
assert np.max(np.abs(clean_occ - 0.5)) < 1e-6
total = np.zeros((2, columns))
for _ in range(samples):
    total += injected_densities(disorder * (rng.random(size) - 0.5))
lattice_occ = total[0] / total.sum(axis=0)
inner = np.arange(5, columns - 5)
line_fit = np.polyfit((inner + 0.5) / columns, lattice_occ[inner], 1)
line_resid = np.max(np.abs(
    np.polyval(line_fit, (inner + 0.5) / columns) - lattice_occ[inner]))
# Tolerance covers sampling noise and weak-localization curvature.
assert line_resid < 0.02
assert 0.6 < -line_fit[0] < 1.0

# ---- Weak probe: exact three-terminal current against A*A*(fp-f) ----
sites, probe_site, t_probe, e_chain = 12, 5, 0.02, 0.3
s_lead = complex(lead_sigma(np.array(e_chain / 2)))
inverse = (np.diag(e_chain - (rng.random(sites) - 0.5))
           + np.eye(sites, k=1) + np.eye(sites, k=-1)).astype(complex)
inverse[0, 0] -= s_lead
inverse[-1, -1] -= s_lead
g_free = np.linalg.inv(inverse)
a_wire = -2 * g_free[probe_site, probe_site].imag
g_lead = -2 * s_lead.imag
f_wire = abs(g_free[probe_site, 0])**2 * g_lead / a_wire
a_probe = -2 * s_lead.imag           # surface spectral function of probe
inverse[probe_site, probe_site] -= t_probe**2 * s_lead
g_full = np.linalg.inv(inverse)
probe_error = 0.0
for f_probe in (0.0, 1.0):
    exact = t_probe**2 * a_probe * g_lead * (
        abs(g_full[probe_site, 0])**2 * (f_probe - 1)
        + abs(g_full[probe_site, -1])**2 * f_probe)
    weak = t_probe**2 * a_probe * a_wire * (f_probe - f_wire)
    probe_error = max(probe_error, abs(weak / exact - 1))
assert probe_error < 0.01

# ---- Worked example ----
wire_L, mfp, v_F = 2e-6, 20e-9, 1e6
U, T, gap, R_T, x = 0.6, 0.1, 0.2, 50.0, 0.25    # mV, K, meV, kOhm, -
kT = const.k * T / const.e * 1e3
D = v_F * mfp / 3
t_diff = wire_L**2 / D
mu = (1 - x) * U
kT_hot = np.sqrt(kT**2 + 3 * x * (1 - x) * U**2 / np.pi**2)
T_hot = kT_hot * 1e-3 * const.e / const.k
assert abs(wire_L / mfp - slab_lengths[-1]) < 1e-9
occ_contact = np.interp(x * slab_lengths[-1], pos_long, occ_long)


def double_step(E):
    return (1 - x) * expit(-(E - U) / kT) + x * expit(-E / kT)


def hot_fermi(E):
    return expit(-(E - mu) / kT_hot)


# Substituting |energy| = gap*cosh(u) removes the gap-edge singularity.
du = 1e-3
u_grid = np.arange(0, 5 + du / 2, du)
eps = gap * np.cosh(u_grid)
weight = eps * du
weight[0] *= 0.5
weight[-1] *= 0.5
probe_plus, probe_minus = expit(-eps / kT), expit(eps / kT)


def current(V, dist):
    """Probe current in microampere, from the tunnelling integral."""
    return np.sum(weight * (probe_plus - dist(eps + V)
                            + probe_minus - dist(-eps + V))) / R_T


def conductance(V, dist, step=1e-4):
    """Central difference of the current, in microsiemens."""
    return 1e3 * (current(V + step, dist) - current(V - step, dist)) \
        / (2 * step)


def G0(V):
    """Equilibrium conductance from the thermal kernel, microsiemens."""
    out = 0.0
    for s in (1, -1):
        y = (s * eps + V) / kT
        out += np.sum(weight * expit(y) * expit(-y)) / kT
    return 1e3 * out / R_T


volts = np.linspace(-1.0, 1.9, 1451)
spec = np.array([conductance(V, double_step) for V in volts])
spec_hot = np.array([conductance(V, hot_fermi) for V in volts])
spec_formula = np.array([(1 - x) * G0(V - U) + x * G0(V) for V in volts])
formula_error = np.max(np.abs(spec - spec_formula))
assert formula_error < 1e-3 * spec.max()
peaks = find_peaks(spec, prominence=1e-5)[0]
peaks_hot = find_peaks(spec_hot, prominence=1e-5)[0]
assert len(peaks) == 4 and len(peaks_hot) == 2
expected = np.array([-gap, gap, U - gap, U + gap])
assert np.max(np.abs(volts[peaks] - expected)) < 3 * kT

marks = [0.0, mu, U]
G_cold = [conductance(V, double_step) for V in marks]
G_hot = [conductance(V, hot_fermi) for V in marks]
x_read = G_cold[2] / (G_cold[0] + G_cold[2])
assert abs(x_read - x) < 1e-4

# Normal probe: same current for both distributions.
flat_E = np.linspace(-15, 15, 60001)
V_test = 0.1
I_normal = [1e3 * simpson(expit(-flat_E / kT) - dist(flat_E + V_test),
                          x=flat_E) / R_T for dist in (double_step, hot_fermi)]
for value in I_normal:
    assert abs(value - 1e3 * (V_test - mu) / R_T) < 1e-4

# Excitation energy about mu: same for both distributions.
y = np.linspace(0, 15, 60001)
moments = [simpson(y * (dist(mu + y) + 1 - dist(mu - y)), x=y)
           for dist in (double_step, hot_fermi)]
assert abs(moments[0] / moments[1] - 1) < 1e-5
assert abs(moments[0] / (np.pi**2 * kT_hot**2 / 6) - 1) < 1e-5

print("TESTS OF THE KINETIC EQUATION")
print(f"kernel norm (expected 1): {norm_K:.6f}")
print(f"kernel second moment / path^2: {second_K / path**2:.6f}")
for length, z0, dev in zip(slab_lengths, extrapolation, slab_dev):
    print(f"slab L/path={length}: z0/path={z0:.4f}, max deviation={dev:.5f}")
print(f"lattice wire: {width} x {columns} sites, {samples} samples")
print(f"lattice energy, disorder width (hopping): {energy}, {disorder}")
print(f"lattice slope of f against x: {line_fit[0]:.3f}")
print(f"largest departure from straight line: {line_resid:.4f}")
print(f"clean wire, f at middle: {clean_occ[columns // 2]:.4f}")
print(f"weak-probe formula, relative error: {probe_error:.1e}")
print("WORKED EXAMPLE")
print(f"wire length: {wire_L * 1e6:.1f} um; mean free path: "
      f"{mfp * 1e9:.0f} nm")
print(f"electron speed: {v_F:.1e} m/s")
print(f"diffusion constant: {D:.3e} m^2/s")
print(f"diffusion time L^2/D: {t_diff * 1e9:.3f} ns")
print(f"U: {U} mV; T: {T} K; kT: {kT:.5f} meV")
print(f"gap: {gap} meV; R_T: {R_T:.0f} kOhm; 1/R_T: {1e3 / R_T:.1f} uS")
print(f"x: {x}; local chemical potential: {mu:.3f} meV")
for E in (0.0, U / 2, U):
    print(f"f(x,E) at E={E:.1f} meV: {double_step(E):.4f}")
print(f"plateau with contact correction: {occ_contact:.4f}")
print("SUPERCONDUCTING PROBE, DOUBLE STEP")
for p in peaks:
    print(f"peak at V={volts[p]:.3f} mV: {spec[p]:.2f} uS")
for V, g in zip(marks, G_cold):
    print(f"dI/dV at V={V:.2f} mV: {g:.3f} uS")
print(f"x recovered from dI/dV at 0 and U: {x_read:.5f}")
print(f"largest error of superposition formula: {formula_error:.1e} uS")
print("HOT-ELECTRON COMPARISON")
print(f"kT_e: {kT_hot:.4f} meV; T_e: {T_hot:.3f} K")
for p in peaks_hot:
    print(f"peak at V={volts[p]:.3f} mV: {spec_hot[p]:.2f} uS")
for V, g in zip(marks, G_hot):
    print(f"dI/dV at V={V:.2f} mV: {g:.3f} uS")
print(f"energy moment, double step: {moments[0]:.6f} meV^2")
print(f"energy moment, hot electrons: {moments[1]:.6f} meV^2")
print(f"normal probe at V={V_test} mV, double step: {I_normal[0]:.4f} nA")
print(f"normal probe at V={V_test} mV, hot electrons: {I_normal[1]:.4f} nA")
print("done: every assertion held")
```

It prints:

```
TESTS OF THE KINETIC EQUATION
kernel norm (expected 1): 1.000000
kernel second moment / path^2: 2.000000
slab L/path=25: z0/path=0.7109, max deviation=0.02469
slab L/path=50: z0/path=0.7109, max deviation=0.01306
slab L/path=100: z0/path=0.7109, max deviation=0.00676
lattice wire: 30 x 36 sites, 120 samples
lattice energy, disorder width (hopping): -0.5, 2.0
lattice slope of f against x: -0.833
largest departure from straight line: 0.0049
clean wire, f at middle: 0.5000
weak-probe formula, relative error: 2.6e-04
WORKED EXAMPLE
wire length: 2.0 um; mean free path: 20 nm
electron speed: 1.0e+06 m/s
diffusion constant: 6.667e-03 m^2/s
diffusion time L^2/D: 0.600 ns
U: 0.6 mV; T: 0.1 K; kT: 0.00862 meV
gap: 0.2 meV; R_T: 50 kOhm; 1/R_T: 20.0 uS
x: 0.25; local chemical potential: 0.450 meV
f(x,E) at E=0.0 meV: 0.8750
f(x,E) at E=0.3 meV: 0.7500
f(x,E) at E=0.6 meV: 0.3750
plateau with contact correction: 0.7465
SUPERCONDUCTING PROBE, DOUBLE STEP
peak at V=-0.210 mV: 29.47 uS
peak at V=0.210 mV: 31.49 uS
peak at V=0.390 mV: 47.82 uS
peak at V=0.810 mV: 47.14 uS
dI/dV at V=0.00 mV: 15.912 uS
dI/dV at V=0.45 mV: 5.861 uS
dI/dV at V=0.60 mV: 5.304 uS
x recovered from dI/dV at 0 and U: 0.25000
largest error of superposition formula: 2.3e-04 uS
HOT-ELECTRON COMPARISON
kT_e: 0.1435 meV; T_e: 1.665 K
peak at V=-0.066 mV: 21.51 uS
peak at V=0.966 mV: 21.51 uS
dI/dV at V=0.00 mV: 21.404 uS
dI/dV at V=0.45 mV: 13.590 uS
dI/dV at V=0.60 mV: 15.906 uS
energy moment, double step: 0.033872 meV^2
energy moment, hot electrons: 0.033872 meV^2
normal probe at V=0.1 mV, double step: -7.0000 nA
normal probe at V=0.1 mV, hot electrons: -7.0000 nA
done: every assertion held
```
